# Why the Base-Gradient Shift Drives Meandering of a One-Sided Step

## Definitions and conventions

A step at $z=h(x,t)$ advances toward $+z$ over its lower terrace. The adatom coverage $\theta$ is the adatom density times the area $\Omega$ per atom. Adatoms arrive at rate $F$ in monolayers per second, diffuse with diffusivity $D$, and desorb after a mean time $\tau$:

$$D\nabla^2\theta-\frac{\theta}{\tau}+F=0,\qquad x_s=\sqrt{D\tau}.$$

The time derivative is dropped because the adatom field is taken to adjust quickly to the step. For a step fed from one side only, this is justified when $Vx_s/D\ll1$ and $|\omega|\tau\ll1$, where $V$ is the step speed and $\omega$ the growth rate of a ripple. The equations contain no $\hbar$, charge or electron mass, so they read the same in atomic units and in the nm, s and eV used below for numbers.

The step is one-sided: adatoms join it from the lower terrace, without delay, and none cross from the upper terrace. It is isolated: neighbouring steps lie many $x_s$ away. Its coverage is the local equilibrium value for small curvature,

$$\theta=\theta_{\rm eq}(1+\Gamma\kappa),\qquad \Gamma=\frac{\Omega\beta}{k_BT},\qquad \kappa\simeq-h_{xx},$$

with isotropic step energy $\beta$ per length. A protrusion into the lower terrace has $\kappa>0$ and holds a higher coverage.

Advancing a unit length of step by $dz$ takes $dz/\Omega$ atoms. The diffusive supply is $(D/\Omega)\,\partial_n\theta$, with the normal $n$ pointing into the lower terrace. The normal speed is therefore $D\,\partial_n\theta$, if the adatoms already present on the area the step covers are neglected. This needs $\theta_{\rm eq}\ll1$; the correction is estimated near the end.

## The straight step

Far from the step $\theta\to F\tau$. With $\Delta=F\tau-\theta_{\rm eq}>0$, the solution that equals $\theta_{\rm eq}$ at $z=0$ is

$$\theta_0(z)=\theta_{\rm eq}+\Delta\left(1-e^{-z/x_s}\right).$$

Two derivatives matter:

$$\theta_0'(0)=\frac{\Delta}{x_s}\equiv G,\qquad \theta_0''(0)=-\frac{\Delta}{x_s^2}=-\frac{G}{x_s}.$$

The step advances at $V=DG$. The terrace gets richer away from the step, but its gradient weakens.

## The rippled step

Measure $z$ from the mean step position and let $h=\varepsilon\cos kx$, with $\varepsilon$ small. Write $\theta=\theta_0(z)+\varepsilon\theta_1(z)\cos kx$. The source $F$ is already balanced by $\theta_0$, so

$$\theta_1''-\Lambda^2\theta_1=0,\qquad \Lambda=\sqrt{k^2+1/x_s^2},\qquad \theta_1=A\,e^{-\Lambda z}.$$

The growing exponential is excluded because the disturbance must vanish far away.

The boundary condition holds on the real step, $z=\varepsilon\cos kx$. To first order the coverage there is

$$\theta_{\rm eq}+\varepsilon G\cos kx+\varepsilon A\cos kx .$$

The middle term is the base-gradient shift. Moving the argument of $\theta_1$ as well would change the result only at order $\varepsilon^2$. Since $\kappa=\varepsilon k^2\cos kx$, the required coverage is $\theta_{\rm eq}+\varepsilon\theta_{\rm eq}\Gamma k^2\cos kx$, and hence

$$A=\theta_{\rm eq}\Gamma k^2-G .$$

For the speed, $h_t=D(\theta_z-h_x\theta_x)$ on the step. The product $h_x\theta_x$ is second order. The first-order part of $\theta_z$ is $\varepsilon[\theta_0''(0)-\Lambda A]\cos kx$, so

$$\omega=D\left[-\frac{G}{x_s}-\Lambda A\right]
=D\left[G\Lambda-\frac{G}{x_s}-\theta_{\rm eq}\Gamma k^2\Lambda\right].$$

The first term is the destabilizing one. A crest reaches into terrace where the straight-step field would have coverage $\theta_{\rm eq}+\varepsilon G$. The crest is a sink that holds its coverage near $\theta_{\rm eq}$, so it must deplete its surroundings by $\varepsilon G$. The depletion fades over the distance $1/\Lambda$, which steepens the gradient by $\varepsilon G\Lambda$ and brings in more adatoms. The second term gives part of this back, because the base gradient is weaker farther out. Since $\Lambda>1/x_s$ for $k\ne0$, the two together remain positive. The third term is capillary smoothing.

## What the omission does

There are two places where the displacement of the step enters: the coverage condition and the flux. Let $b=1$ if the shift is kept in the condition and $b=0$ if not; let $f$ do the same for the flux. Then $A=\theta_{\rm eq}\Gamma k^2-bG$ and

$$\omega_{bf}=D\left[G\left(b\Lambda-\frac{f}{x_s}\right)-\theta_{\rm eq}\Gamma k^2\Lambda\right].$$

- $b=1,f=1$ is the correct result.
- $b=0,f=1$ gives $-D[G/x_s+\theta_{\rm eq}\Gamma k^2\Lambda]$, which is negative for every $k$.
- $b=0,f=0$ gives $-D\theta_{\rm eq}\Gamma k^2\Lambda$, negative for every $k\ne0$. If $\Gamma=0$ it is zero, so the step is then marginal rather than damped.
- $b=1,f=0$ exaggerates the instability, and predicts one at long wavelength even where the correct result has none.

Putting $b=0$ asks the step to hold its coverage along the old straight line. No part of the sink then moves into the richer region, and the depletion that feeds the crest is never created.

A uniform displacement, $k=0$, cannot change the speed of a step on a uniform terrace, so $\omega(0)=0$ is required. The two mixed choices fail this check, with $\omega(0)=-DG/x_s$ and $+DG/x_s$. The fully unshifted choice passes it, but for a poor reason: the field stays behind while the step moves, and the flux is read at the old place. Its fault appears when the coverage is evaluated on the real step. It misses the required value by $\varepsilon G$, which is of the same order in $\varepsilon$ as the capillary term that was kept.

## The same result without a shift

The condition may legitimately be imposed on a fixed line if the coordinates move with the step. Let $\zeta=z-h$ and $\theta=\theta_0(\zeta)+\varepsilon\varphi(\zeta)\cos kx$. Differentiating $\theta_0(z-h)$ twice in $x$ gives, to first order, $-h_{xx}\theta_0'=\varepsilon k^2\theta_0'\cos kx$. The diffusion equation therefore acquires a source:

$$\varphi''-\Lambda^2\varphi=-k^2\theta_0'=-k^2G\,e^{-\zeta/x_s},\qquad \varphi(0)=\theta_{\rm eq}\Gamma k^2 .$$

A trial solution $Ce^{-\zeta/x_s}$ requires $C(1/x_s^2-\Lambda^2)=-k^2G$, so $C=G$. Adding the decaying homogeneous solution to meet the boundary value,

$$\varphi=G\,e^{-\zeta/x_s}+(\theta_{\rm eq}\Gamma k^2-G)\,e^{-\Lambda\zeta}.$$

Then $\omega=D\varphi'(0)$ reproduces the correct rate. If the source is dropped, $\varphi=\theta_{\rm eq}\Gamma k^2e^{-\Lambda\zeta}$ and the fully unshifted result returns. That error thus amounts to combining the boundary condition of the attached coordinates with the diffusion equation of the fixed ones.

## When the step is unstable

Define $u=\Lambda x_s\ge1$ and $p=\Delta x_s/(\theta_{\rm eq}\Gamma)$. Then $G=p\,\theta_{\rm eq}\Gamma/x_s^2$ and $k^2=(u^2-1)/x_s^2$. Substitution and removal of the common factor $u-1$ give

$$\omega=\frac{D\theta_{\rm eq}\Gamma}{x_s^3}(u-1)\,[\,p-u(u+1)\,].$$

For $u>1$ the product $u(u+1)$ exceeds 2 and approaches 2 as $k\to0$. An unstable band therefore exists if and only if $p>2$. Below that threshold, capillarity stabilizes the step even in the correct theory.

At long wavelength $u-1\simeq k^2x_s^2/2$, so $\omega\simeq D\theta_{\rm eq}\Gamma(p-2)k^2/(2x_s)$. The cutoff satisfies $u(u+1)=p$. Expanding the product gives $(p+1)u-u^3-p$; its derivative vanishes at the fastest ripple, $u^2=(p+1)/3$.

If desorption is weak on the scale of the ripple, $kx_s\gg1$, then at fixed $G$

$$\omega\simeq D\,(Gk-\theta_{\rm eq}\Gamma k^3).$$

Without the shift the term $Gk$ is absent. For growing $x_s$ at fixed $k$, the leading correction to this limit is $-DG/x_s$. It is not small in the example below, where $kx_s=2.7$ and the limiting formula would give nearly twice the full rate.

## Why the blocked upper side matters

Suppose adatoms also attach freely from an identical upper terrace, $z<0$. There the base gradient at the step is $-G$ and the second derivative is again $-G/x_s$. With a disturbance $A_ue^{\Lambda z}$, the condition on the step gives $A_u=\theta_{\rm eq}\Gamma k^2+G$. The supply from above is $-D\theta_z$, so its contribution is

$$\omega_u=-D\left[-\frac{G}{x_s}+\Lambda A_u\right]=D\left[\frac{G}{x_s}-G\Lambda-\theta_{\rm eq}\Gamma k^2\Lambda\right].$$

With step motion neglected, the drive cancels and the total is $-2D\theta_{\rm eq}\Gamma k^2\Lambda$. A crest gains from below what it loses from above. The fully unshifted one-sided formula is half this total, so in this approximation the omission gives a one-sided step the driveless behaviour of a symmetric one.

Because the leading terms cancel, step motion matters more for a symmetric step than for a one-sided one: it leaves a small destabilizing drive. With the parameters of the worked example below, this drive weakens the damping by about 2% at $k=0.054$ nm⁻¹ and 12% at $k=0.004$ nm⁻¹. If $F$ is raised to 0.20 monolayer/s, the symmetric step is already weakly unstable at the longer wavelength, although $Vx_s/D$ is only 0.06.

A finite Ehrlich-Schwoebel barrier lies between these limits. Let the upper side obey $\theta-\theta_{\rm step}=-\ell\,\theta_z$, where $\ell$ is an attachment length. The upper base field is $\theta_{\rm eq}+\Delta-Be^{z/x_s}$, and the condition at $z=0$ gives $B=\Delta/(1+\ell/x_s)$. On the rippled step,

$$-\frac{B}{x_s}+A_u-\theta_{\rm eq}\Gamma k^2=-\ell\left(-\frac{B}{x_s^2}+\Lambda A_u\right).$$

Collecting terms and using $B(1+\ell/x_s)/x_s=G$ gives $A_u(1+\ell\Lambda)=\theta_{\rm eq}\Gamma k^2+G$, and so

$$\omega_u=D\left[\frac{B}{x_s^2}-\Lambda\,\frac{\theta_{\rm eq}\Gamma k^2+G}{1+\ell\Lambda}\right].$$

## How large: a worked example

The following parameters are illustrative and not fitted to a material. The temperature, 1000 K, and the deposition rate are of the size used in molecular-beam epitaxy of GaN(0001): $D=10^4$ nm²/s, $\tau=0.25$ s, $\theta_{\rm eq}=0.02$, $F=0.12$ monolayer/s, $\Omega=0.09$ nm² and $\beta=1$ eV/nm. They give

$$x_s=\sqrt{10^4\times0.25}=50\ {\rm nm},\qquad \Delta=0.12\times0.25-0.02=0.01,$$

$$G=\frac{0.01}{50}=2\times10^{-4}\ {\rm nm^{-1}},\qquad V=DG=2\ {\rm nm/s}.$$

With $k_BT=0.0862$ eV, $\Gamma=0.09/0.0862=1.04$ nm. Then $p=0.01\times50/(0.02\times1.044)=23.9$, well above 2. The fastest ripple has $u=\sqrt{24.9/3}=2.88$, so $\Lambda=0.0577$ nm⁻¹ and $k=0.0541$ nm⁻¹. Its wavelength is 116 nm (1160 Å); ripples shorter than 73 nm decay. The three contributions to its rate are

$$\omega=0.1153-0.0400-0.0352=+0.0401\ {\rm s^{-1}}.$$

At the same $k$, dropping the shift in the condition alone gives $-0.0752$ s⁻¹, and dropping it in both places gives $-0.0352$ s⁻¹. The unshifted coverage error is $2.0\times10^{-4}$ per nm of bump, against a capillary change of $0.61\times10^{-4}$ per nm. The neglected term is 3.3 times the retained one.

A calculation that imposes the condition on the actual curved step, without linearization, shows the same reversal. For a ripple of amplitude 2 nm, the crest moves at 2.08 nm/s and the trough at 1.92 nm/s. With both shifts omitted, the values are 1.93 and 2.07 nm/s. Followed for one growth time, $1/\omega=24.9$ s, from a much smaller amplitude, the ripple grows by the expected factor $e=2.72$ in the correct treatment and shrinks to 0.42 of its start in the unshifted one. The numerical output lists these values.

## Corrections the model leaves out

Each estimate below keeps the other parameters fixed. The first three also keep $k$ at the value of the fastest ripple.

**Leakage from above.** Take $\ell=a\,e^{E/k_BT}$ with spacing $a=0.32$ nm and an assumed extra barrier $E=0.5$ eV. Then $\ell=106$ nm, and the rate falls from 0.040 to 0.032 s⁻¹, about 21%.

**Step motion and adatom storage.** In the moving frame, decay constants obey $Dq^2-Vq=Dk^2+1/\tau+\omega$; $q_0$ is the value at $k=\omega=0$. Counting adatoms overrun by the step changes the balances to $V(1-\theta_{\rm eq})=D\Delta q_0$ and

$$(1-\theta_{\rm eq})\,\omega=-D\Delta q_0^2-Dq\,(\theta_{\rm eq}\Gamma k^2-\Delta q_0)+V\theta_{\rm eq}\Gamma k^2 .$$

The rate becomes 0.0414 s⁻¹, 3% higher. The storage factor $1/(1-\theta_{\rm eq})$ alone gives 2%; the remaining 1% or so is of the order of $Vx_s/D=0.01$ and $\omega\tau=0.01$.

**Diffusion along the edge.** The chemical potential $\Omega\beta\kappa$ drives an edge current $-(D_en_e/k_BT)\,\partial_x(\Omega\beta\kappa)$. Its divergence adds $-\Omega D_en_e\Gamma k^4$ to $\omega$. With the assumptions $D_e=D$ and $n_e=0.1/a=0.31$ nm⁻¹, this is $-0.0025$ s⁻¹, or 6% of the rate.

**Stiffness.** For an anisotropic step, the stiffness replaces $\beta$ in $\Gamma$. If it is three times larger, the fastest wavelength becomes 223 nm and its rate 0.012 s⁻¹, a reduction of 70%.

**Islands.** An island of radius $r$ costs $2\pi r\beta-\pi r^2\Delta\mu/\Omega$, where $\Delta\mu=k_BT\ln(F\tau/\theta_{\rm eq})$. The maximum, at $r=\beta\Omega/\Delta\mu$, is $\pi\beta^2\Omega/\Delta\mu=8.1$ eV. Halving $\beta$ lowers it to 2.0 eV. These barriers use the coverage $F\tau$, which is approached only several $x_s$ from the step. Taking $D(F\tau/\Omega)^2$ times the Boltzmann factor as a rough nucleation rate, about $10^{-2}$ islands then form in an area of $x_s$ by 116 nm on this outer terrace during 24.9 s. For $\beta=1$ eV/nm the count is negligible whatever the prefactor. For the halved value it depends on the prefactor: classical nucleation rates built on the same island energy give from about 0.02 to about 2 islands over this area and time, so neglecting islands there is marginal. The count grows with the terrace width and with the time before the step arrives, so at the lower value a very wide terrace may still nucleate islands. The estimate is also exponentially sensitive to $\beta$: at $\beta=0.4$ eV/nm it already gives about 50 islands in the same outer area. Within $x_s$ of the step the coverage is lower, and the same estimate with the local coverage stays far below one island. The outer terrace, however, can then no longer be assumed to hold the undisturbed coverage $F\tau$.

## Reading the numbers for real growth

These are model results, not measurements on GaN. All the parameters are assumptions, including $D$ and $\tau$. The values of $\theta_{\rm eq}$ and $\beta$ were chosen independently, although both reflect the same bonds. In a nearest-neighbour lattice gas at 1000 K, $\theta_{\rm eq}=0.02$ goes with $\beta$ of only about 0.13 eV/nm (square lattice, exact) or at most 0.35 eV/nm (triangular bond counting), a range in which islands would nucleate on the outer terrace. Conversely, $\beta=1$ eV/nm goes with $\theta_{\rm eq}$ near $10^{-6}$ to $10^{-5}$. With $D=(a^2\nu/4)\,e^{-E_d/k_BT}$ and an attempt frequency $\nu=10^{13}$ s⁻¹, the chosen $D$ corresponds to a hopping barrier $E_d$ of about 1.5 eV; a barrier of 1.0 eV would give $x_s\approx760$ nm at the same $\tau$. Desorption is also strong in the example: at most $\Delta/(F\tau)=1/3$ of the arriving adatoms can join steps, however closely the steps are spaced. The example therefore does not describe growth in which nearly all adatoms are incorporated. At 1000 K a change of 0.2 eV in the hopping barrier alters $D$ about tenfold and $x_s$ about threefold, and the surface layer present during growth can change that barrier. The lifetime matters even more, because it also sets $\Delta=F\tau-\theta_{\rm eq}$: with the chosen $F$ and $\theta_{\rm eq}$, the step stops advancing once $\tau$ falls from 0.25 s to $\theta_{\rm eq}/F=0.17$ s. Real vicinal surfaces may also have terraces comparable with $x_s$; the isolated-step formula then fails. For a train of steps rippling in phase, with blocked upper sides and the same parameters, the fastest rate drops from 0.040 s⁻¹ to about 0.018 s⁻¹ for 50 nm terraces and 0.006 s⁻¹ for 30 nm terraces. The latter change is larger than any correction sized above. Among the corrections to the rate sized in the previous section, the assumed tripling of stiffness moves the rate most, followed by leakage.

Within this model, meandering is suppressed by reducing the excess coverage below $\Delta=2\theta_{\rm eq}\Gamma/x_s=8.4\times10^{-4}$. At fixed temperature and material parameters, this means lowering $F$ from 0.12 to about 0.083 monolayer/s. The price is a step speed below $10^4\times8.4\times10^{-4}/50=0.17$ nm/s, compared with 2 nm/s in the example. This threshold belongs to the isolated, fully blocked step and is proportional to the assumed stiffness. The 0.5 eV leak raises it to about $1.2\times10^{-3}$, and in-phase steps 30 nm apart raise it to about $1.6\times10^{-3}$.

For a stability calculation, two checks locate the errors discussed here. First, evaluate the perturbed coverage on the displaced step and require the boundary condition to hold through order $\varepsilon$; this detects a missing shift in the condition. Then require $\omega(0)=0$; this detects a missing shift in the flux. The second check alone is insufficient, because the two omissions cancel at $k=0$.

## Calculated quantities

```
temperature = 1000 K; kB*T = 0.08617 eV
diffusivity D = 10000 nm^2/s; lifetime tau = 0.25 s
diffusion length xs = 50.0 nm
equilibrium coverage = 0.020; excess Delta = 0.010
deposition rate F = 0.120 monolayer/s
area per atom = 0.090 nm^2; step energy = 1.00 eV/nm
capillary length Gamma = 1.0444 nm
base gradient G = 2.000e-04 1/nm; step speed = 2.000 nm/s
instability number p = 23.937 (threshold 2)
threshold excess coverage = 8.355e-04
fastest wavenumber = 0.05408 1/nm; Lambda = 0.05766 1/nm
fastest wavelength = 116.2 nm = 1162 angstrom
cutoff wavelength = 73.0 nm
shift term D*G*Lambda = +0.11532 1/s
profile curvature term = -0.04000 1/s
capillary term = -0.03523 1/s
correct rate, formula = +0.04009 1/s
correct rate, curved-step solver = +0.04009 1/s
correct rate, attached coordinates = +0.04009 1/s
no shift in condition only = -0.07523 1/s
no shift in condition or flux = -0.03523 1/s
shift in condition only = +0.08009 1/s
k=0 rate, no shift in condition only = -0.04000 1/s
k=0 rate, shift in condition only = +0.04000 1/s
unshifted crest coverage error = 2.000e-04 per nm of bump
capillary coverage change = 6.110e-05 per nm of bump
2 nm ripple, correct: crest 2.0782, trough 1.9194 nm/s
2 nm ripple, unshifted: crest 1.9290, trough 2.0710 nm/s
evolution time = 24.94 s
amplitude factor: correct 2.7183, unshifted 0.4153
upper side fully open: rate = -0.07046 1/s
assumed extra barrier = 0.50 eV; attachment length = 105.9 nm
rate with this barrier's leak = +0.03174 1/s
motion parameter V*xs/D = 0.0100
rate with motion and storage = +0.04142 1/s
assumed mobile edge atoms = 0.3125 1/nm; edge diffusivity = D
edge-diffusion contribution = -0.00251 1/s
tripled stiffness: wavelength = 222.5 nm
tripled stiffness: rate = +0.01192 1/s
island barrier = 8.09 eV; rough count = 2.7e-33
half step energy: barrier = 2.02 eV; count = 1.0e-02
```
